# Dipolar coupling of two NV spins and the coherence a gate needs: test program

```python
"""Dipolar coupling of two NV electron spins and the coherence time of a gate.

Result under test: J = A*J0, J0 = mu0*(g*muB)^2/(4*pi*h*r^3),
A = n1.n2 - 3(n1.u)(n2.u); controlled-phase gate time T = 1/(2|J|);
Bell-type state fidelity F = ((1+c)/2)^2 with c = exp(-(T/T2)^n).
This F assumes independent noise on the two spins and a smooth echo decay,
as in diamond depleted of magnetic carbon nuclei. In natural diamond at the
fields used here, precession of these nuclei makes the echo collapse within
about the gate time and revive only much later, so this F does not apply.
n1, n2: NV axes; u: unit vector between the centres; r: distance;
T2: echo coherence time; n: exponent of the decay.
Hamiltonians are in MHz, times in microseconds, fields in mT, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.stats import ncx2

h, hbar, mu0 = const.h, const.hbar, const.mu_0
muB = const.physical_constants["Bohr magneton"][0]
g = abs(const.physical_constants["electron g factor"][0])
moment = g * muB
gamma = moment / h * 1e-9            # MHz per mT

# Inputs: rough typical values for NV centres in diamond
distance = 10.0                      # nm
zero_field = 2870.0                  # MHz
field = 2.0                          # mT
T2_echo, T2_star = 100.0, 2.0        # us
T1 = 5000.0                          # us, room temperature
rabi = 10.0                          # MHz
straggle = 3.0                       # nm per axis, nitrogen near 5 keV
lattice = 0.357                      # nm
depth_eV, mass_ratio = 2.6, 0.3      # level depth, light tunnelling mass


def unit(v):
    v = np.array(v, float)
    return v / np.linalg.norm(v)


def scale_kHz(r):
    return mu0 * moment**2 / (4 * np.pi * h * (r * 1e-9)**3) / 1e3


def angular(n1, n2, u):
    return n1 @ n2 - 3 * (n1 @ u) * (n2 @ u)


J0 = scale_kHz(distance)
n111, nm111 = unit([1, 1, 1]), unit([-1, 1, 1])
u_par, u_tilt = unit([1, -1, 0]), unit([0, 1, 0])
A_par = angular(n111, n111, u_par)
A_tilt = angular(n111, nm111, u_tilt)


# Test: classical energy of a moment in the Biot-Savart field of a small loop
def loop_energy_kHz(n1, n2, u):
    a = 0.05e-9
    e1 = unit(np.cross(n1, [0.3, -0.5, 0.8]))
    e2 = np.cross(n1, e1)
    phi = np.arange(400) * 2 * np.pi / 400
    pos = a * (np.outer(np.cos(phi), e1) + np.outer(np.sin(phi), e2))
    dl = a * (np.outer(-np.sin(phi), e1) + np.outer(np.cos(phi), e2))
    dl *= 2 * np.pi / 400
    sep = distance * 1e-9 * u - pos
    cube = np.linalg.norm(sep, axis=1)[:, None]**3
    current = moment / (np.pi * a**2)
    B = mu0 * current / (4 * np.pi) * np.sum(np.cross(dl, sep) / cube, axis=0)
    return -moment * (n2 @ B) / h / 1e3


for n1, n2, u in [(n111, n111, u_par), (n111, nm111, u_tilt)]:
    exact = loop_energy_kHz(n1, n2, u)
    # finite loop radius leaves an error of order (0.05/10)^2
    assert abs(exact / (J0 * angular(n1, n2, u)) - 1) < 3e-4


# Test: rms angular factor over all pair directions
def rms_formula(n1, n2):
    return np.sqrt((3 + (n1 @ n2)**2) / 5)


x, wx = np.polynomial.legendre.leggauss(12)
az = np.arange(24) * 2 * np.pi / 24
for n2 in (n111, nm111):
    total = 0.0
    for z, w in zip(x, wx):
        s = np.sqrt(1 - z * z)
        for p in az:
            u = np.array([s * np.cos(p), s * np.sin(p), z])
            total += w / 2 / 24 * angular(n111, n2, u)**2
    assert abs(np.sqrt(total) - rms_formula(n111, n2)) < 1e-10

# Spin-1 operators in the crystal frame
q = 1 / np.sqrt(2)
Sx = q * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex)
Sy = q * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
Sz = np.diag([1, 0, -1]).astype(complex)
S = np.array([Sx, Sy, Sz])
I3 = np.eye(3)


def along(n):
    return np.einsum("i,ijk->jk", n, S)


def single(n, B):
    """One-centre Hamiltonian and its states labelled by spin along n."""
    H = zero_field * along(n) @ along(n) + gamma * along(B)
    vals, vecs = np.linalg.eigh(H)
    m = np.real(np.diag(vecs.conj().T @ along(n) @ vecs))
    pick = {k: int(np.argmin(abs(m - k))) for k in (1, 0, -1)}
    kets = {k: vecs[:, i] for k, i in pick.items()}
    energies = {k: vals[i] for k, i in pick.items()}
    return H, kets, energies


def pair(n1, n2, B1, B2, u):
    H1, k1, _ = single(n1, B1)
    H2, k2, _ = single(n2, B2)
    dip = sum(np.kron(S[i], S[i]) for i in range(3))
    dip = dip - 3 * np.kron(along(u), along(u))
    H = np.kron(H1, I3) + np.kron(I3, H2) + J0 * 1e-3 * dip
    return H, k1, k2


def conditional_kHz(H, k1, k2, low, high):
    vals, vecs = np.linalg.eigh(H)

    def energy(a, b):
        overlap = abs(vecs.conj().T @ np.kron(k1[a], k2[b]))
        assert overlap.max() > 0.99
        return vals[np.argmax(overlap)]
    return 1e3 * (energy(high, high) - energy(high, low)
                  - energy(low, high) + energy(low, low))


# Test: parallel pair; unequal axial fields separate the two resonances
par = pair(n111, n111, 2.0 * n111, 3.5 * n111, u_par)
J_par_num = conditional_kHz(*par, 0, -1)
J_double_num = conditional_kHz(*par, 1, -1)
assert abs(J_par_num / (A_par * J0) - 1) < 2e-3
assert abs(J_double_num / (4 * A_par * J0) - 1) < 2e-3

# Test: tilted pair, first with axial fields, then in one uniform field
axial = pair(n111, nm111, 2.0 * n111, 3.5 * nm111, u_tilt)
assert abs(conditional_kHz(*axial, 0, -1) / (A_tilt * J0) - 1) < 3e-3
B_uniform = field * n111
H_tilt, k1, k2 = pair(n111, nm111, B_uniform, B_uniform, u_tilt)
J_tilt_num = conditional_kHz(H_tilt, k1, k2, 0, -1)


def spin_change(k):
    return np.array([np.real(k[-1].conj() @ s @ k[-1]
                             - k[0].conj() @ s @ k[0]) for s in S])


J_mean_spin = J0 * angular(spin_change(k1), spin_change(k2), u_tilt)
assert abs(J_tilt_num / J_mean_spin - 1) < 5e-3   # second-order shifts remain
field_correction = J_tilt_num / (A_tilt * J0) - 1
assert abs(field_correction) < 0.1
e1 = single(n111, B_uniform)[2]
e2 = single(nm111, B_uniform)[2]
detuning = abs((e1[-1] - e1[0]) - (e2[-1] - e2[0]))
assert detuning > 100 * J0 * 1e-3

# Test: gate time and echo in the full nine-level dynamics
T_par = 1e3 / (2 * abs(A_par * J0))
T_tilt = 1e3 / (2 * abs(A_tilt * J0))
T_sim = 1e3 / (2 * abs(J_tilt_num))


def flip(k):
    a, b = k[0], k[-1]
    d = a - b
    return I3 - np.outer(d, d.conj())


def smallest_pt(rho):
    pt = rho.reshape(2, 2, 2, 2).transpose(0, 3, 2, 1).reshape(4, 4)
    return np.linalg.eigvalsh(pt)[0]


start = np.kron((k1[0] + k1[-1]) * q, (k2[0] + k2[-1]) * q)
basis = np.array([np.kron(k1[a], k2[b]) for a in (0, -1) for b in (0, -1)])


def averaged_state(offsets, pulse):
    rho = np.zeros((4, 4), complex)
    for d1, d2 in offsets:
        H = (H_tilt + d1 * np.kron(along(n111), I3)
             + d2 * np.kron(I3, along(nm111)))
        w, v = np.linalg.eigh(H)
        half = (v * np.exp(-2j * np.pi * w * T_sim / 2)) @ v.conj().T
        amp = basis.conj() @ (half @ pulse @ half @ start)
        rho += np.outer(amp, amp.conj()) / len(offsets)
    assert abs(np.trace(rho).real - 1) < 0.01
    return rho


rng = np.random.default_rng(7)
sigma = np.sqrt(2) / (2 * np.pi * T2_star)
noise = rng.normal(0, sigma, (400, 2))
both = np.kron(flip(k1), flip(k2))
pt_echo = smallest_pt(averaged_state(noise, both))
pt_none = smallest_pt(averaged_state(noise, np.eye(9)))
pt_one = smallest_pt(averaged_state([(0.0, 0.0)], np.kron(flip(k1), I3)))
assert pt_echo < -0.49      # a maximally entangled pair has -0.5
assert pt_none > 0.1        # no entanglement left without the echo
assert pt_one > -0.02       # one pulse alone cancels the coupling


# Test: fidelity and entanglement threshold from the density matrix
def dephased(c):
    ket = np.array([1, 1, 1, -1]) / 2
    errors = np.array([[bin(i ^ j).count("1") for j in range(4)]
                       for i in range(4)])
    rho = np.outer(ket, ket) * c**errors
    return rho, ket @ rho @ ket


def fidelity(c):
    return ((1 + c) / 2)**2


c_limit = np.sqrt(2) - 1
for c in (0.2, 0.6, 0.95):
    assert abs(dephased(c)[1] - fidelity(c)) < 1e-12
assert smallest_pt(dephased(c_limit + 1e-3)[0]) < 0
assert smallest_pt(dephased(c_limit - 1e-3)[0]) > 0


def needed_ratio(F, n):
    return (-np.log(2 * np.sqrt(F) - 1))**(-1 / n)


for F in (0.5, 0.9, 0.99):
    for n in (1, 3):
        root = brentq(lambda y: dephased(np.exp(-y**(-n)))[1] - F, 0.3, 1e4)
        assert abs(root / needed_ratio(F, n) - 1) < 1e-6

# Largest distance at which the completed gate leaves entanglement (A = 1)
r_max = brentq(lambda r: smallest_pt(dephased(np.exp(
    -1e3 / (2 * scale_kHz(r)) / T2_echo))[0]), 5, 60)
r_formula = distance * (T2_echo / (needed_ratio(0.5, 1) * T_par))**(1 / 3)
assert abs(r_max / r_formula - 1) < 1e-6

# Spin density on three carbon atoms instead of one point
bond = np.sqrt(3) / 4 * lattice
carbons = [bond * unit(v) for v in ([1, -1, -1], [-1, 1, -1], [-1, -1, 1])]
spread = 0.0
for a in carbons:
    for b in carbons:
        sep = distance * u_par + b - a
        r = np.linalg.norm(sep)
        spread += angular(n111, n111, sep / r) * (distance / r)**3 / 9
size_correction = spread / A_par - 1
assert abs(size_correction) < 0.01

# Exchange estimate: 1 eV times the squared overlap factor exp(-2*kappa*r)
kappa = np.sqrt(2 * mass_ratio * const.m_e * depth_eV * const.e) / hbar
log_exchange = (np.log10(const.e / h)
                - 2 * kappa * distance * 1e-9 / np.log(10))
assert log_exchange < 0

# Placement scatter: relative position has standard deviation sqrt(2)*straggle
s_rel = np.sqrt(2) * straggle
levels = np.array([0.1, 0.5, 0.9])
r_levels = s_rel * np.sqrt(ncx2.ppf(levels, 3, (distance / s_rel)**2))
ions = rng.normal(0, straggle, (2, 200000, 3))
ions[1, :, 0] += distance
r_sample = np.linalg.norm(ions[1] - ions[0], axis=1)
assert np.allclose(np.quantile(r_sample, levels), r_levels, rtol=0.01)

print(f"electron g factor (magnitude): {g:.4f}")
print(f"distance: {distance:.1f} nm")
print(f"dipolar scale J0: {J0:.2f} kHz")
print(f"J0 times r^3: {J0 * distance**3 / 1e3:.2f} MHz nm^3")
print(f"rms A, parallel axes: {rms_formula(n111, n111):.3f}")
print(f"rms A, different axes: {rms_formula(n111, nm111):.3f}")
print(f"parallel pair, A: {A_par:.3f}")
print(f"parallel pair, J from nine levels: {J_par_num:.2f} kHz")
print(f"parallel pair, gate time: {T_par:.2f} us")
print(f"levels +1/-1, J from nine levels: {J_double_num:.2f} kHz")
print(f"levels +1/-1, gate time: {T_par / 4:.2f} us")
print(f"zero-field splitting (rough input): {zero_field:.0f} MHz")
print(f"uniform field on tilted pair: {field:.1f} mT")
print(f"tilted pair, resonance separation: {detuning:.1f} MHz")
print(f"tilted pair, A: {A_tilt:.3f}")
print(f"tilted pair, A*J0: {A_tilt * J0:.2f} kHz")
print(f"tilted pair, J from nine levels: {J_tilt_num:.2f} kHz")
print(f"tilted pair, change from A*J0: {100 * field_correction:.2f} %")
print(f"tilted pair, gate time from A*J0: {T_tilt:.2f} us")
print(f"T2* in simulation (rough input): {T2_star:.1f} us")
print("smallest eigenvalue of partial transpose (negative = entangled):")
print(f"  noise, pulses on both spins: {pt_echo:.3f}")
print(f"  noise, no pulses: {pt_none:.3f}")
print(f"  no noise, pulse on one spin: {pt_one:.3f}")
print(f"coherence c at entanglement limit: {c_limit:.3f}")
for F in (0.5, 0.9, 0.99):
    for n in (1, 3):
        y = needed_ratio(F, n)
        print(f"F={F:.2f}, n={n}: T2/T = {y:.2f}; T2 parallel "
              f"{y * T_par:.1f} us, tilted {y * T_tilt:.1f} us")
print(f"echo T2 (rough input): {T2_echo:.0f} us")
print(f"F at this T2, n=1, parallel: {fidelity(np.exp(-T_par/T2_echo)):.3f}")
print(f"F at this T2, n=1, tilted: {fidelity(np.exp(-T_tilt/T2_echo)):.3f}")
print(f"full gate entangles up to (A=1, n=1): {r_max:.1f} nm")
print(f"spin density on three carbons changes J by "
      f"{100 * size_correction:.3f} %")
print(f"level depth {depth_eV:.1f} eV, mass {mass_ratio:.1f} m_e (rough)")
print(f"log10 of exchange estimate in Hz: {log_exchange:.0f}")
print(f"T1 at 300 K (rough input): {T1 / 1e3:.0f} ms")
print(f"gate time / T1, parallel: {100 * T_par / T1:.2f} %")
print(f"Rabi frequency (input): {rabi:.0f} MHz")
print(f"pi pulse: {1e3 / (2 * rabi):.0f} ns")
print(f"pi pulse / gate time, parallel: {100 / (2 * rabi * T_par):.2f} %")
print(f"shift by a spin-1/2 at 10 nm, A=1: +/- {J0 / 2:.1f} kHz")
print(f"straggling per axis (rough input): {straggle:.1f} nm")
for p, r in zip(levels, r_levels):
    print(f"{100 * p:.0f} % of pairs closer than {r:.1f} nm; "
          f"J0 there {scale_kHz(r):.1f} kHz")
print("all tests passed")
```

Printed output:

```
electron g factor (magnitude): 2.0023
distance: 10.0 nm
dipolar scale J0: 52.04 kHz
J0 times r^3: 52.04 MHz nm^3
rms A, parallel axes: 0.894
rms A, different axes: 0.789
parallel pair, A: 1.000
parallel pair, J from nine levels: 52.12 kHz
parallel pair, gate time: 9.61 us
levels +1/-1, J from nine levels: 208.17 kHz
levels +1/-1, gate time: 2.40 us
zero-field splitting (rough input): 2870 MHz
uniform field on tilted pair: 2.0 mT
tilted pair, resonance separation: 38.8 MHz
tilted pair, A: -0.667
tilted pair, A*J0: -34.69 kHz
tilted pair, J from nine levels: -35.31 kHz
tilted pair, change from A*J0: 1.79 %
tilted pair, gate time from A*J0: 14.41 us
T2* in simulation (rough input): 2.0 us
smallest eigenvalue of partial transpose (negative = entangled):
  noise, pulses on both spins: -0.500
  noise, no pulses: 0.224
  no noise, pulse on one spin: -0.000
coherence c at entanglement limit: 0.414
F=0.50, n=1: T2/T = 1.13; T2 parallel 10.9 us, tilted 16.4 us
F=0.50, n=3: T2/T = 1.04; T2 parallel 10.0 us, tilted 15.0 us
F=0.90, n=1: T2/T = 9.23; T2 parallel 88.7 us, tilted 133.1 us
F=0.90, n=3: T2/T = 2.10; T2 parallel 20.2 us, tilted 30.2 us
F=0.99, n=1: T2/T = 99.25; T2 parallel 953.6 us, tilted 1430.3 us
F=0.99, n=3: T2/T = 4.63; T2 parallel 44.5 us, tilted 66.7 us
echo T2 (rough input): 100 us
F at this T2, n=1, parallel: 0.910
F at this T2, n=1, tilted: 0.870
full gate entangles up to (A=1, n=1): 20.9 nm
spin density on three carbons changes J by 0.096 %
level depth 2.6 eV, mass 0.3 m_e (rough)
log10 of exchange estimate in Hz: -25
T1 at 300 K (rough input): 5 ms
gate time / T1, parallel: 0.19 %
Rabi frequency (input): 10 MHz
pi pulse: 50 ns
pi pulse / gate time, parallel: 0.52 %
shift by a spin-1/2 at 10 nm, A=1: +/- 26.0 kHz
straggling per axis (rough input): 3.0 nm
10 % of pairs closer than 6.8 nm; J0 there 162.6 kHz
50 % of pairs closer than 11.7 nm; J0 there 32.5 kHz
90 % of pairs closer than 16.8 nm; J0 there 10.9 kHz
all tests passed
```
